# Breakdown Statistics of a Chip with Unequal Blocks and Duty Cycles, part 2

The problem is to predict a chip's gate-dielectric lifetime from tests on small capacitors, when its blocks differ in area, voltage and duty cycle. Failure means the first breakdown spot; ppm means failures per million.

The test capacitor has area \(A_0\), voltage \(V_0\) and 63.2 % life \(\tau_0\). At voltage magnitude \(V\) its life is \(\tau(V)=\tau_0(V_0/V)^n\). Block \(i\) has gate area \(A_i\), on-voltage \(V_i\), duty cycle \(d_i\) and capacitor life \(\tau_i=\tau(V_i)\). The Weibull slope \(\beta\) and exponent \(n\) are common to all blocks. Spots are independent, and damage adds without recovery.

After many switching periods, the damage dose is \(u=d_it/\tau_i\) and the block's cumulative hazard is \(H_i=(A_i/A_0)u^\beta=c_it^\beta\). Hazards add to the chip total \(H\), and the failed fraction is \(F=1-e^{-H}\):

\[
\boxed{
\begin{aligned}
F(t)&=1-\exp\left[-\left(\frac{t}{\eta}\right)^\beta\right],\\
\eta^{-\beta}&=\sum_i\frac{A_i}{A_0}
\left[\frac{d_i}{\tau_0}\left(\frac{V_i}{V_0}\right)^n\right]^\beta .
\end{aligned}} \tag{7}
\]

A fraction \(p\) has failed at time

\[
t_p=\eta\left[-\ln(1-p)\right]^{1/\beta}. \tag{8}
\]

Block \(i\) causes a share \(w_i=c_i/\sum_jc_j\) of first failures. With all else fixed,

\[
\frac{\partial\ln\eta}{\partial\ln A_i}=-\frac{w_i}{\beta},\qquad
\frac{\partial\ln\eta}{\partial\ln d_i}=-w_i,\qquad
\frac{\partial\ln\eta}{\partial\ln V_i}=-nw_i. \tag{10}
\]

If half a memory's gate area is always on and half always off, its hazard, compared with every gate being on half the time, changes by

\[
\frac{\tfrac12\,1^\beta+\tfrac12\,0^\beta}{(1/2)^\beta}=2^{\beta-1}. \tag{11}
\]

For switching period \(T\), the bound of Section 1.5 limits the leading relative ripple of a block's hazard to \(\beta(1-d)T/t\).

Two shortcuts are compared with the block sum: one block at mean voltage and duty, and the whole area at the highest voltage and full duty. A third estimate takes hazard as linear in duty, replacing \(d^\beta\) by \(d\).

The Monte Carlo test in the closing list used a separate case: blocks of area \(6A_0\), \(12A_0\) and \(3A_0\), at 1.00, 0.98 and 1.03 times \(V_0\), with duties 0.50, 0.80 and 0.15, \(n=40\) and \(\beta=1.2\).

### 2.4 Worked example

Consider a logic chip with a high-k layer on an SiO2 interlayer, of equivalent SiO2 thickness 1.0 nm, at 125 °C. The test data are \(A_0=10^{-4}\) mm², \(V_0=2.00\) V, \(\tau_0=1000\) s, \(n=40\) and \(\beta=1.2\). These are rough typical values, not a fit to a product. The blocks are:

- core logic: 5.0 mm², 0.85 V, duty 0.50;
- memory: 8.0 mm², 0.90 V, duty 0.50;
- boosted block: 0.5 mm², 1.00 V, duty 0.10.

The areas are gate areas, not the floor area of the chip. For the boosted block, the capacitor life is

\[
\tau=1000\ {\rm s}\times\left(\frac{2.00}{1.00}\right)^{40}
=1.10\times10^{15}\ {\rm s}.
\]

Ten years are \(3.156\times10^8\) s. The dose and hazard of this block are then

\[
u=\frac{0.10\times3.156\times10^8}{1.10\times10^{15}}
=2.87\times10^{-8},
\]

\[
H_{\rm boosted}=\frac{0.5}{10^{-4}}\,(2.87\times10^{-8})^{1.2}
=4.45\times10^{-6}.
\]

The lives for memory and core are \(7.44\times10^{16}\) s and \(7.32\times10^{17}\) s. The same calculation gives hazards of \(3.13\times10^{-6}\) and \(0.13\times10^{-6}\). The total is

\[
H(10\ {\rm years})=(4.45+3.13+0.13)\times10^{-6}
\approx7.7\times10^{-6},
\]

which means 7.7 ppm failed by the wear-out mode seen on the test capacitor. The scale life follows from \(\eta=tH^{-1/\beta}\):

\[
\eta=3.156\times10^8\ {\rm s}\times(7.7\times10^{-6})^{-1/1.2}
=5.8\times10^{12}\ {\rm s}.
\]

This is about 180 000 years. It is a parameter of the distribution and not a life that anyone will observe. The early tail is what matters: equation (8) with \(p=10^{-4}\) gives \(2.7\times10^9\) s, or 85 years, for 100 ppm.

The boosted block has 3.7 % of the gate area and causes 58 % of first failures. Its hazard relative to the memory shows why:

\[
\frac{H_{\rm boosted}}{H_{\rm memory}}
=\frac{0.5}{8.0}\left(\frac{0.10}{0.50}\right)^{1.2}
\left(\frac{1.00}{0.90}\right)^{48}
\approx0.0625\times0.145\times157\approx1.42.
\]

The power 48 is \(n\beta\). The voltage factor outweighs both the small area and the short duty. By equation (10), the voltage sensitivity of this block is \(-40\times0.578=-23\). Raising its voltage by 1 % with all else fixed therefore lowers \(\ln\eta\) by 0.23 to first order. The block's share grows during the step, so equation (7) gives 0.25 for the full change, which costs 22 % of the life.

The shortcuts can now be judged. With the area-mean voltage of 0.885 V and mean duty of 0.485, the estimate is 2.3 ppm, too low by a factor of 3.4 relative to the block sum. Assigning 1.00 V and full duty to the whole area gives 1900 ppm, about 250 times too high. Taking the hazard as linear in duty gives 10.8 ppm, which is 40 % too high.

The example was also followed day by day for 3652 days, with the on-time first in each day and the equivalent age found numerically. The summed hazard agreed with the formula to within one part in \(10^6\). Between whole days, the bound of Section 1.5 limits the leading relative ripple of the boosted block's hazard to \(3\times10^{-4}\) at ten years.

### 2.5 Voltage law and slope dominate the uncertainty

The test voltage is twice the highest operating voltage, so the result rests on a long extrapolation. Consider an exponential law with the same life and the same slope at \(V_0\):

\[
\tau_{\rm exp}(V)=\tau_0e^{\gamma(V_0-V)},\qquad
\gamma=-\left.\frac{d\ln\tau}{dV}\right|_{V_0}=\frac n{V_0}=20\ {\rm V}^{-1}.
\]

With \(\delta=1-V/V_0\), the two laws differ by

\[
\ln\frac{\tau}{\tau_{\rm exp}}
=n\left[-\ln(1-\delta)-\delta\right]
=n\left[\frac{\delta^2}{2}+\frac{\delta^3}{3}+\cdots\right].
\]

The difference starts at second order, so tests close to \(V_0\) separate the laws poorly. At 1.00 V, however, \(\delta=0.5\), and the logarithms of life differ by \(40(0.693-0.500)\approx7.7\).

With the exponential law, 46 % of the chips fail within ten years instead of 7.7 ppm. The shares of core, memory and boosted block become 0.15, 0.78 and 0.08, so the critical block changes as well. Between 0.90 and 1.00 V the exponential law shortens life by \(e^2\approx7.4\), against a factor of 68 for the power law. The smaller penalty no longer outweighs the larger area and duty of the memory.

Even within the power law, small errors are amplified. With \(\tau_0\) held fixed at 2.00 V, changing \(n\) from 40 to 38 raises the ten-year result to 46 ppm. Changing \(\beta\) from 1.2 to 1.1 gives 50 ppm, because a dose near \(10^{-8}\) is then raised to a smaller power. Sampling scatter alone can exceed this step. If \(\beta\) and \(\tau_0\) are fitted by maximum likelihood to 30 capacitors, with \(n\) known exactly, the fitted slope has a standard deviation of about 0.19, and 90 % of the ten-year estimates lie between about 0.01 and 460 ppm. With 100 capacitors the range is about 0.3 to 90 ppm. Data at lower voltage and on larger areas shorten these two extrapolations.

### 2.6 Other effects in a real stack

The chosen thickness, slope near one, exponent near 40 and test near 2 V lie in the rough range of thin high-k stacks on SiO2. None is meant to be far from typical, though test lives vary widely between processes. Real stacks break several assumptions of the model. The following changes are made one at a time, from the base value of 7.7 ppm.

- **Local heating.** Let the boosted block be 10 K hotter, with a rough activation energy of 0.7 eV. If \(n\) does not change with temperature, its damage rate rises by 1.65 and the chip result becomes 11.4 ppm. If the activation energy refers to 2.00 V and \(n\) falls by 0.05 per kelvin, the factor is 2.33 and the result is 15.5 ppm.
- **Off-state stress.** Suppose 20 % of each gate area, near the drain, is stressed equally in both logic states, and that damage from both polarities adds. Let each block spend equal times in the two states while it is powered, and have no voltage otherwise. The core and memory are then always powered, and the boosted block is powered 20 % of the time. The duty of the part near the drain doubles in every block, and the result is 9.7 ppm.
- **Static memory contents.** Equation (11) multiplies the memory hazard by \(2^{0.2}=1.15\), giving 8.2 ppm.
- **Thickness spread.** Let thickness vary between chips with a standard deviation of 1 %, and let damage depend on voltage divided by thickness. The mean over chips is 8.7 ppm if \(\beta\) and \(\tau_0\) were measured at the nominal thickness. If the test capacitors carry the same spread, it has already flattened the measured slope. The underlying slope is then 1.31 for a line fitted between 5 and 95 % failed, or 1.38 for the local slope at 63 %, and the mean falls to 1.3 or 0.35 ppm.
- **Tunnelling current in the test.** A leakage of 100 A/cm² through the capacitor gives \(10^{-4}\) A. Across 50 Ω it drops 5 mV, so the dielectric was tested at 1.995 V. Correcting \(V_0\) alone, with \(n\) kept at 40, gives 8.7 ppm. If \(n\) was fitted on the same capacitors, it must be corrected too. For a current \(I\propto V^m\) and a relative drop \(x=0.0025\), the exponent becomes \(n[1+(m-1)x]\). With \(m=5\) this is 40.4 and the result falls to 6.1 ppm. The correction changes sign between \(m=2\) and \(m=3\), so for a steeply rising tunnelling current it lowers the estimate.

The single slope is itself a limit. The example carries the slope seen near 63 % on the test capacitor down to a hazard per area \(A_0\) near \(10^{-9}\) in the boosted block and lower still in the other two. In a two-layer stack, defects in one layer may saturate before the other layer fails, and the slope is then steeper in the tail than in the test. As an illustration, take a hazard proportional to \(u^{0.8}\,[1-\exp(-(u/u_h)^{0.4})]^2\), equal to one at \(u=1\), with \(u_h\) chosen so that the slope there is 1.2. Its slope at the doses of the example is 1.6, and the result is about 0.02 ppm. The tail can also be shallower than the test suggests. A rare process defect that fails early is almost never present in a small capacitor but may be present in 13.5 mm² of gate. As an illustration, adding \(10^{-6}u^{0.3}\) to the hazard \(u^{1.2}\) per area \(A_0\) changes the capacitor hazard at 0.1 % failed by only \(2\times10^{-4}\) of its value, yet raises the chip result to about 300 ppm. About \(6\times10^{-5}\) fatal defects per cm² of gate already match the 7.7 ppm. The model does not contain such defects. Tests on several areas are needed to show whether one slope holds.

Charge trapping that relaxes while the gate is off can also make life depend on frequency. The model contains no such recovery, and its effect is not estimated here.

The first spot may not stop a circuit. In a large area the number of spots is Poisson distributed with mean \(H\), since it counts many independent and individually improbable events. The probability of at least two is

\[
P_{\ge2}=1-(1+H)e^{-H}
=1-(1+H)\left(1-H+\frac{H^2}{2}-\cdots\right)
\approx\frac{H^2}{2}.
\]

For the example this is \(3\times10^{-5}\) ppm. That number would describe chip failure only if the first spot were harmless and stayed so. A spot whose leakage grows can stop the circuit by itself, and its growth needs a separate model.

### 2.7 Blocks with unequal slopes

Blocks with different dielectric thicknesses may have different slopes \(\beta_i\). If each keeps its own slope at all voltages, hazards still add, \(H=\sum_ib_it^{\beta_i}\) with positive constants \(b_i\), but the chip is no longer Weibull. Its local slope is

\[
\bar\beta(t)=\frac{d\ln H}{d\ln t}=\sum_i g_i\beta_i,
\qquad g_i=\frac{b_it^{\beta_i}}{H}. \tag{12}
\]

The weights obey \(dg_i/d\ln t=g_i(\beta_i-\bar\beta)\). Therefore

\[
\frac{d\bar\beta}{d\ln t}
=\sum_i g_i\beta_i(\beta_i-\bar\beta)
=\sum_i g_i(\beta_i-\bar\beta)^2\ge0,
\]

where the last step uses \(\sum_ig_i(\beta_i-\bar\beta)=0\). The slope drifts from the smallest \(\beta_i\) at early times to the largest at late times. For \(H=0.5\,t+2\,t^{1.6}\), with \(t\) in arbitrary units, it is 1.01 at \(t=10^{-4}\), 1.30 at \(0.1\) and 1.60 at \(10^3\). Fitting one Weibull line to late failures would then misjudge the early tail.

### 2.8 Implementation

Divide the chip until each block has one dielectric, one temperature and one voltage history. Express \(A_i\) and \(A_0\) in the same unit. For blocks with \(d_i>0\), compute

\[
\ln c_i=\ln\frac{A_i}{A_0}
+\beta\left[\ln d_i+n\ln\frac{V_i}{V_0}-\ln\tau_0\right],
\]

which avoids very large and very small intermediate powers. Blocks with \(d_i=0\) contribute nothing. If temperatures differ, give each block its own \(\tau_0\), and its own \(n\) if the exponent depends on temperature; equation (7) keeps its form as long as \(\beta\) is common.

Let \(m\) be the largest \(\ln c_i\). Then

\[
\ln\eta=-\frac1\beta\left[m+\ln\sum_i e^{\ln c_i-m}\right].
\]

For small failed fractions, evaluate \(1-e^{-H}\) and \(-\ln(1-p)\) with the library functions `expm1` and `log1p`, as `-expm1(-H)` and `-log1p(-p)`. This avoids subtracting nearly equal numbers. Report the shares \(w_i\) with the lifetime, since they show which block a design change should address, and repeat the calculation with each voltage law that the test data allow.

## Numbers as computed

```
Monte Carlo chips: 100000; largest CDF gap: 0.0028
CDF gap if hazard were linear in duty: 0.0538
Monte Carlo block shares: [0.357 0.47  0.173]
derived block shares, same case: [0.355 0.473 0.173]
local slopes, unequal-slope case: [1.009 1.301 1.598]
reference area: 1.0e-04 mm2; voltage: 2.00 V
reference 63.2 % life: 1000 s
voltage exponent n: 40; Weibull slope: 1.2
equivalent thickness: 1.0 nm; temperature: 125 C
core: area 5.0 mm2, 0.85 V, duty 0.50
  test-capacitor life at this voltage: 7.319e+17 s
  hazard at 10 years: 1.257e-07; share 0.0163
  d ln(eta)/d ln(V): -0.65
memory: area 8.0 mm2, 0.90 V, duty 0.50
  test-capacitor life at this voltage: 7.439e+16 s
  hazard at 10 years: 3.126e-06; share 0.4058
  d ln(eta)/d ln(V): -16.23
boosted: area 0.5 mm2, 1.00 V, duty 0.10
  test-capacitor life at this voltage: 1.100e+15 s
  hazard at 10 years: 4.451e-06; share 0.5779
  d ln(eta)/d ln(V): -23.11
boosted block, part of gate area: 0.0370
chip 63.2 % life eta: 5.758e+12 s = 1.824e+05 years
100 ppm life: 2.673e+09 s = 84.7 years
chip hazard at 10 years: 7.703e-06
failed at 10 years: 7.70 ppm
area-mean voltage: 0.8852 V; duty: 0.4852
failed, mean voltage and duty: 2.294 ppm
failed, all area at top voltage, duty 1: 1902.9 ppm
failed, hazard linear in duty: 10.79 ppm
exponential law, slope gamma: 20.0 1/V
failed, exponential law: 4.567e+05 ppm
shares, exponential law: [0.146 0.776 0.078]
failed, n = 38: 45.7 ppm
failed, slope 1.1: 49.5 ppm
activation energy: 0.7 eV; boosted block +10 K
  damage-rate factor 1.649; failed 11.36 ppm
test leakage: 100 A/cm2; series resistance: 50 ohm
  voltage drop 5.00 mV; failed 8.69 ppm
overlap part 0.20, stressed in both states: 9.70 ppm
failed, static memory contents: 8.17 ppm
thickness deviation 1 %: 8.67 ppm
two or more breakdowns at 10 years: 2.97e-05 ppm
relative hazard ripple bound, boosted, 1-day period: 3.0e-04
```
